# Electron inelastic mean free path from the loss function and self-energy: a numerical check

```python
"""Inverse inelastic mean free path of an electron gas (Hartree atomic units).
Tested: (a) Lindhard eps and Im(-1/eps)=pi v S by diagonalizing RPA pair states,
(b) f-sum rule, (c) double integral = golden rule over final momenta
= -2 Im Sigma/k from the definition i G0 W, (d) plasmon pole + continuum versus
contour integration, (e) quadratic law near E_F, (f) cancellation of Z."""
import numpy as np
import mpmath as mp
from scipy import constants, optimize

pc = constants.physical_constants
HA = pc['Hartree energy in eV'][0]
BOHR = pc['Bohr radius'][0] * 1e10
AUT = pc['atomic unit of time'][0] * 1e15
pi = np.pi
rs = 2.41
kF = (9 * pi / 4) ** (1 / 3) / rs
EF = kF ** 2 / 2
wp = np.sqrt(3 / rs ** 3)
TINY = 1e-100j


def g(a):
    """(1-a^2) ln[(a+1)/(a-1)] + 2a, series for large |a| to avoid cancellation."""
    a = np.atleast_1d(np.asarray(a, complex))
    out = np.empty_like(a)
    big = np.abs(a) > 4
    s = a[~big]
    out[~big] = (1 - s * s) * (np.log(s + 1) - np.log(s - 1)) + 2 * s
    inv = 1 / a[big]
    inv2 = inv * inv
    acc = np.zeros_like(inv)
    for n in range(14, -1, -1):
        acc = acc * inv2 + 4.0 / ((2 * n + 1) * (2 * n + 3))
    out[big] = inv * acc
    return out


def eps(q, z):
    u, y = z / (q * kF), q / (2 * kF)
    return 1 + 4 * kF / (pi * q ** 2) * (g(u + y) - g(u - y)) / (8 * y)


def loss(q, z):
    return (-1 / eps(q, z)).imag


def rule(Llo, Lhi, nuni, n):
    """Composite Gauss rule on [0,1], dyadically graded at the ends."""
    e = [0.0, 1.0] + [2.0 ** -j for j in range(1, Llo + 1)]
    e += [1 - 2.0 ** -j for j in range(1, Lhi + 1)] + [j / nuni for j in range(1, nuni)]
    e = np.unique(np.round(e, 15))
    x, w = np.polynomial.legendre.leggauss(n)
    h = np.diff(e)[:, None] / 2
    return (e[:-1, None] + h * (x + 1)).ravel(), (h * w).ravel()


def on_segments(edges, r):
    x = np.concatenate([a + (b - a) * r[0] for a, b in zip(edges[:-1], edges[1:])])
    w = np.concatenate([(b - a) * r[1] for a, b in zip(edges[:-1], edges[1:])])
    return x, w


def plasmon(q):
    """Plasmon energy and delta weight pi/(d eps/d omega) for q < qc (bisection)."""
    q = np.atleast_1d(np.asarray(q, float))
    y = q / (2 * kF)
    pref = 4 * kF / (pi * q ** 2) / (8 * y)
    lo, hi = np.full_like(q, -30.0), np.log(3 / (q * kF))
    for _ in range(60):
        mid = (lo + hi) / 2
        d = np.exp(mid)
        neg = 1 + pref * (g(1 + d + 2 * y) - g(1 + d)).real < 0
        lo, hi = np.where(neg, mid, lo), np.where(neg, hi, mid)
    d = np.exp((lo + hi) / 2)
    a1 = 1 + d + 2 * y
    dg = -2 * a1 * np.log((a1 + 1) / (a1 - 1)) + 2 * (1 + d) * np.log((2 + d) / d)
    return (1 + d + y) * q * kF, pi * q * kF / (pref * dg)


qc = optimize.brentq(lambda q: 1 + kF ** 2 / (pi * q ** 3) * (g(1 + q / kF)[0].real - 2), 0.3, 1.2)
R_IN, R_Q, R_TH = rule(22, 22, 1, 6), rule(14, 14, 1, 5), rule(20, 20, 1, 6)


def continuum(q, wmax, power=0):
    """Real-axis integral of omega^power * loss over the pair continuum below wmax."""
    q = q[:, None]
    wm = q * kF - q ** 2 / 2
    hi = np.minimum(q * kF + q ** 2 / 2, wmax)
    tot = 0
    for a, b in ((0 * q, np.clip(wm, 0, hi)), (np.minimum(abs(wm), hi), hi)):
        w = a + (b - a) * R_IN[0]
        tot = tot + ((b - a) * R_IN[1] * w ** power * loss(q, w + TINY)).sum(1)
    return tot


def plasmon_window(k):
    top = min(qc, k - kF)
    f = lambda q: eps(q, k * q - q ** 2 / 2 + TINY).real
    grid = top * np.linspace(0.002, 0.999999, 400)
    pos = f(grid) > 0
    roots = [optimize.brentq(lambda q: f(q)[0], grid[i], grid[i + 1], xtol=1e-14)
             for i in np.nonzero(pos[1:] != pos[:-1])[0]]
    return roots + [top] if pos[-1] else roots


def breakpoints(k, top, extra=()):
    D = k ** 2 / 2 - EF
    b = [qc, 2 * kF, k - kF, k + kF] + list(extra)
    if D < EF:
        b += [kF - np.sqrt(kF ** 2 - 2 * D), kF + np.sqrt(kF ** 2 - 2 * D)]
    return np.unique([0.0, top] + [x for x in b if 0 < x < top])


def invmfp_parts(k):
    win, pl = plasmon_window(k), 0.0
    if win:
        assert len(win) == 2
        q, w = on_segments(win, R_Q)
        pl = (w * plasmon(q)[1] / q).sum()
    q, w = on_segments(breakpoints(k, k + kF), R_Q)
    eh = (w * continuum(q, k ** 2 / 2 - EF) / q).sum()
    return 2 / (pi * k ** 2) * pl, 2 / (pi * k ** 2) * eh


def invmfp_contour(k, gam=0.0):
    """omega integral moved to a semicircle in the upper half plane; no pole search weight."""
    q, w = on_segments(breakpoints(k, 2 * k, plasmon_window(k)), R_Q)
    W = np.minimum(k * q - q ** 2 / 2, k ** 2 / 2 - EF)[:, None]
    ph = np.exp(-1j * pi * R_TH[0])
    z = W / 2 * (1 - ph) + 1j * gam
    inner = ((1 - 1 / eps(q[:, None], z)) * W / 2 * 1j * ph * pi * R_TH[1]).sum(1).imag
    return 2 / (pi * k ** 2) * (w * inner / q).sum()


print(f"input rs = {rs} bohr; Hartree = {HA:.4f} eV, bohr = {BOHR:.5f} A, a.u. time = {AUT:.6f} fs")
print(f"kF = {kF:.5f} 1/bohr, EF = {EF:.5f} Ha = {EF*HA:.3f} eV")
print(f"omega_p = {wp:.5f} Ha = {wp*HA:.3f} eV")
wc = qc * kF + qc ** 2 / 2
print(f"qc = {qc:.5f} 1/bohr = {qc/kF:.4f} kF, omega(qc) = {wc*HA:.3f} eV")
res = optimize.minimize_scalar(lambda q: plasmon(q)[0][0] / q + q / 2, bounds=(0.1, 0.9999 * qc),
                               method='bounded', options={'xatol': 1e-8})
Dth = res.fun ** 2 / 2 - EF
print(f"plasmon threshold: k = {res.fun:.5f} 1/bohr at q = {res.x:.4f}, E-EF = {Dth*HA:.3f} eV")
assert plasmon_window(res.fun - 2e-3) == [] and len(plasmon_window(res.fun + 2e-3)) == 2

# (a) discretized pair states |p|<kF, |p+q|>kF; RPA eigenproblem gives S(q,omega)
q0, z0 = 0.4, 0.3 + 0.1j
v0 = 4 * pi / q0 ** 2
pz, wz = on_segments([-q0 / 2, kF - q0, kF], rule(0, 0, 1, 60))
area = pi * (kF ** 2 - pz ** 2 - np.maximum(0, kF ** 2 - (pz + q0) ** 2))
wt, de = 2 * area * wz / (2 * pi) ** 3, pz * q0 + q0 ** 2 / 2
chi0 = (wt * 2 * de / (z0 ** 2 - de ** 2)).sum()
assert abs(1 - v0 * chi0 - eps(q0, z0)[0]) < 1e-8
b = np.sqrt(2 * wt * de)
om2, vec = np.linalg.eigh(np.diag(de ** 2) + v0 * np.outer(b, b))
om = np.sqrt(om2)
sn = (b @ vec) ** 2 / (2 * om)
loss_states = -v0 * (sn * (1 / (z0 - om) - 1 / (z0 + om))).sum().imag
wpl0, wgt0 = plasmon(q0)
assert abs(loss_states - loss(q0, z0)[0]) < 1e-8
assert abs(om[-1] - wpl0[0]) < 1e-8 and abs(pi * v0 * sn[-1] - wgt0[0]) < 1e-7
print(f"(a) q = {q0} 1/bohr, z = 0.3+0.1i Ha: Im(-1/eps) states {loss_states:.8f}, formula {loss(q0, z0)[0]:.8f}")
print(f"(a) plasmon energy: states {om[-1]:.8f}, formula {wpl0[0]:.8f} Ha")
print(f"(a) plasmon weight: states {pi*v0*sn[-1]:.8f}, formula {wgt0[0]:.8f} Ha")

# (b) f-sum rule
f1c = continuum(np.array([q0]), 1e9, 1)[0]
f1 = f1c + wpl0[0] * wgt0[0]
f2 = continuum(np.array([1.2]), 1e9, 1)[0]
fs = pi * wp ** 2 / 2
assert abs(f1 / fs - 1) < 1e-5 and abs(f2 / fs - 1) < 1e-5
print(f"(b) f-sum: pi wp^2/2 = {fs:.6f}; q=0.4: {f1:.6f} (pairs {f1c:.6f}); q=1.2: {f2:.6f} Ha^2")

# (c) three roads with eps(q, omega + i gamma)
gam, D = 0.1, 30 / HA
E = EF + D
k = np.sqrt(2 * E)
t, wt_ = rule(16, 0, 12, 8)
s, ws = rule(20, 0, 40, 8)
w = (D * t)[:, None]
root = np.sqrt(k ** 2 - 2 * w)
qm, qp = 2 * w / (k + root), k + root
q = qm + (qp - qm) * s
dbl = (D * wt_ * ((qp - qm) * ws * loss(q, w + 1j * gam) / q).sum(1)).sum() / (pi * E)
t, wt_ = rule(0, 16, 12, 8)
s, ws = rule(20, 0, 60, 8)
p, th = (kF + (k - kF) * t)[:, None], pi * s
q = np.sqrt((k - p) ** 2 + 4 * k * p * np.sin(th / 2) ** 2)
integrand = 2 * pi * p ** 2 * np.sin(th) * 2 * 4 * pi / q ** 2 * loss(q, E - p ** 2 / 2 + 1j * gam)
gold = ((k - kF) * wt_ * (pi * ws * integrand).sum(1)).sum() / (2 * pi) ** 3 / k
qe = [0, k - kF, k + kF, 2 * k, 2.5 * k]
qe = np.unique(np.concatenate([np.linspace(a, c, int((c - a) / 0.1) + 2) for a, c in zip(qe[:-1], qe[1:])]))
qs, wq = on_segments(qe, rule(0, 0, 1, 10))
r16, r60, r30 = rule(0, 0, 1, 16), rule(0, 0, 1, 60), rule(0, 0, 1, 30)
imsig, forbidden = 0.0, 0.0
for qq, wqq in zip(qs, wq):
    top = qq * kF + qq ** 2 / 2 + 2
    a, wa = rule(0, 0, int(top / 0.15) + 1, 10)
    wn = np.concatenate([top * a, top / r30[0]])
    ww = np.concatenate([top * wa, top * r30[1] / r30[0] ** 2])
    fw = (1 / eps(qq, wn + 1j * gam)).real - 1
    mu0 = min(qq / (2 * k), 1.0)
    muF = min((k ** 2 + qq ** 2 - kF ** 2) / (2 * k * qq), 1.0)
    for j, (lo, hi, r) in enumerate(((-1.0, mu0, r16), (mu0, muF, r60), (muF, 1.0, r16))):
        if hi - lo < 1e-14:
            continue
        x = k * qq * (lo + (hi - lo) * r[0]) - qq ** 2 / 2
        WT = 1 / eps(qq, abs(x) + 1j * gam) - 1      # time-ordered W_c / v
        xc = x[:, None]
        pv = ((fw - WT.real[:, None]) * 2 * xc / (xc ** 2 - wn ** 2) * ww).sum(1)
        kern = pv / (2 * pi) + np.where(E - x > EF, 0.5, -0.5) * WT.imag
        imsig += wqq * (hi - lo) * (r[1] * kern).sum() / pi
        if j != 1:
            forbidden = max(forbidden, abs(kern).max())
gw, swap = -2 * imsig / k, invmfp_contour(k, gam)
print(f"(c) gamma = {gam} Ha, E-EF = 30 eV, k = {k:.5f} 1/bohr, Im Sigma = {imsig:.7f} Ha")
print(f"(c) 1/lambda [1/bohr]: double integral {dbl:.7f}, golden rule {gold:.7f}")
print(f"(c) 1/lambda [1/bohr]: -2ImSigma/k {gw:.7f}, swapped order {swap:.7f}")
print(f"(c) largest GW kernel on forbidden states: {forbidden:.1e}")
assert abs(gold / dbl - 1) < 2e-5 and abs(gw / dbl - 1) < 2e-5 and abs(swap / dbl - 1) < 1e-4
assert imsig < 0 and forbidden < 1e-6

# (d) worked example, RPA with gamma -> 0
print("E-EF[eV] k[1/bohr] pl[1/A] pairs[1/A] total[1/A] contour[1/A] lambda[A] -ImS[eV] tau[fs] k*lambda")
for DeV in (2, 10, 25, 50, 100, 300, 1000):
    k = np.sqrt(2 * (EF + DeV / HA))
    pl, eh = invmfp_parts(k)
    tot, con = pl + eh, invmfp_contour(k)
    assert abs(con / tot - 1) < 3e-4     # limited by quadrature near the 1/log point qc
    print(f"{DeV:5d} {k:.4f} {pl/BOHR:.5f} {eh/BOHR:.5f} {tot/BOHR:.5f} {con/BOHR:.5f} "
          f"{BOHR/tot:.3f} {k*tot/2*HA:.4f} {AUT/(k*tot):.4f} {k/tot:.1f}")
k = np.sqrt(2 * (EF + 100 / HA))
win = plasmon_window(k)
pl, eh = invmfp_parts(k)
print(f"100 eV: E = {k*k/2:.5f} Ha, 1/(pi E) = {2/(pi*k*k):.6f} 1/Ha")
print(f"100 eV: q-,q+ at omega_p = {k-np.sqrt(k*k-2*wp):.5f}, {k+np.sqrt(k*k-2*wp):.5f} 1/bohr")
print(f"100 eV: q-,q+ at E-EF = {k-kF:.5f}, {k+kF:.5f} 1/bohr")
print(f"100 eV: plasmon window q = {win[0]:.5f} to {win[1]:.5f} 1/bohr, "
      f"omega(lo) = {plasmon(win[0])[0][0]*HA:.3f} eV")
print(f"100 eV: integrals plasmon {pl*pi*k*k/2:.5f}, pairs {eh*pi*k*k/2:.5f} Ha; "
      f"1/lambda = {pl+eh:.6f} 1/bohr")

# (e) quadratic law near the Fermi level
D = 0.02 / HA
k = np.sqrt(2 * (EF + D))
q, w = on_segments([0, 2 * kF], R_IN)
J = (w / (q ** 4 * eps(q, 0 * q + TINY).real ** 2)).sum()
rate, law = k * sum(invmfp_parts(k)), 2 / (pi * kF) * D ** 2 * J
assert abs(rate / law - 1) < 2e-2        # corrections are of order (E-EF)/EF
print(f"(e) J = {J:.5f} bohr^3; E-EF = 0.02 eV: rate {rate:.5e}, law {law:.5e} 1/a.u.")
print(f"(e) tau*(E-EF)^2 = {AUT*0.02**2/law:.2f} fs eV^2")

# (f) toy self-energy: complex E at real k and complex k at real E
mp.mp.dps = 30
eta, k0 = mp.mpf('1e-3'), mp.mpf(2)
ReS = lambda kk, e: -0.4 / (1 + kk ** 2) - 0.25 * mp.sin(e) + 0.05 * kk * e
mImS = lambda kk, e: eta * (1 + 0.1 * kk * e)
band = lambda kk: mp.findroot(lambda e: e - kk ** 2 / 2 - ReS(kk, e), 1.9)
dyson = lambda kk, e: e - kk ** 2 / 2 - ReS(kk, e) + 1j * mImS(kk, e)
E0, h = band(k0), mp.mpf('1e-6')
vg = (band(k0 + h) - band(k0 - h)) / (2 * h)
Gam = -2 * mp.findroot(lambda e: dyson(k0, e), mp.mpc(E0, -1e-3)).imag
two_kappa = 2 * mp.findroot(lambda kk: dyson(kk, E0), mp.mpc(k0, 1e-3)).imag
Z = 1 / (1 - mp.diff(lambda e: ReS(k0, e), E0))
formula = 2 * mImS(k0, E0) / (k0 + mp.diff(lambda kk: ReS(kk, E0), k0))
assert abs(Gam / (2 * Z * mImS(k0, E0)) - 1) < 1e-5
assert abs(two_kappa / formula - 1) < 1e-5 and abs(Gam / vg / formula - 1) < 1e-5
print("(f) toy ReS = -0.4/(1+k^2) - 0.25 sin E + 0.05 kE, -ImS = 1e-3 (1+0.1kE), k = 2")
print(f"(f) E0 = {float(E0):.6f} Ha, Z = {float(Z):.6f}, vg = {float(vg):.6f} a.u., Gamma = {float(Gam):.6e} Ha")
print(f"(f) 2 Im k = {float(two_kappa):.6e}, Gamma/vg = {float(Gam/vg):.6e}, "
      f"formula = {float(formula):.6e} 1/bohr")
print("ALL CHECKS PASSED")
```

Printed output:

```
input rs = 2.41 bohr; Hartree = 27.2114 eV, bohr = 0.52918 A, a.u. time = 0.024189 fs
kF = 0.79633 1/bohr, EF = 0.31707 Ha = 8.628 eV
omega_p = 0.46295 Ha = 12.598 eV
qc = 0.62283 1/bohr = 0.7821 kF, omega(qc) = 18.774 eV
plasmon threshold: k = 1.40378 1/bohr at q = 0.5681, E-EF = 18.183 eV
(a) q = 0.4 1/bohr, z = 0.3+0.1i Ha: Im(-1/eps) states 0.34754259, formula 0.34754259
(a) plasmon energy: states 0.53631031, formula 0.53631031 Ha
(a) plasmon weight: states 0.60898461, formula 0.60898461 Ha
(b) f-sum: pi wp^2/2 = 0.336659; q=0.4: 0.336659 (pairs 0.010054); q=1.2: 0.336659 Ha^2
(c) gamma = 0.1 Ha, E-EF = 30 eV, k = 1.68496 1/bohr, Im Sigma = -0.1182148 Ha
(c) 1/lambda [1/bohr]: double integral 0.1403174, golden rule 0.1403174
(c) 1/lambda [1/bohr]: -2ImSigma/k 0.1403174, swapped order 0.1403174
(c) largest GW kernel on forbidden states: 1.1e-10
E-EF[eV] k[1/bohr] pl[1/A] pairs[1/A] total[1/A] contour[1/A] lambda[A] -ImS[eV] tau[fs] k*lambda
    2 0.8838 0.00000 0.00566 0.00566 0.00566 176.655 0.0360 9.1364 295.0
   10 1.1701 0.00000 0.06195 0.06195 0.06195 16.143 0.5219 0.6306 35.7
   25 1.5721 0.11607 0.17665 0.29272 0.29272 3.416 3.3133 0.0993 10.1
   50 2.0758 0.14452 0.13865 0.28316 0.28316 3.532 4.2321 0.0778 13.9
  100 2.8256 0.11682 0.08276 0.19958 0.19958 5.010 4.0603 0.0811 26.8
  300 4.7627 0.06240 0.03084 0.09324 0.09324 10.725 3.1973 0.1029 96.5
 1000 8.6100 0.02620 0.00961 0.03582 0.03582 27.920 2.2203 0.1482 454.3
100 eV: E = 3.99200 Ha, 1/(pi E) = 0.079737 1/Ha
100 eV: q-,q+ at omega_p = 0.16889, 5.48231 1/bohr
100 eV: q-,q+ at E-EF = 2.02927, 3.62193 1/bohr
100 eV: plasmon window q = 0.17364 to 0.62283 1/bohr, omega(lo) = 12.941 eV
100 eV: integrals plasmon 0.77528, pairs 0.54927 Ha; 1/lambda = 0.105616 1/bohr
(e) J = 0.76188 bohr^3; E-EF = 0.02 eV: rate 3.28249e-07, law 3.29025e-07 1/a.u.
(e) tau*(E-EF)^2 = 29.41 fs eV^2
(f) toy ReS = -0.4/(1+k^2) - 0.25 sin E + 0.05 kE, -ImS = 1e-3 (1+0.1kE), k = 2
(f) E0 = 1.867710 Ha, Z = 1.209398, vg = 2.609138 a.u., Gamma = 3.322318e-03 Ha
(f) 2 Im k = 1.273339e-03, Gamma/vg = 1.273339e-03, formula = 1.273339e-03 1/bohr
ALL CHECKS PASSED
```
